# Maxwell Compression of an Anodic Alumina Film Under Voltage

## Problem

An anodic alumina film of relative permittivity $\varepsilon_r=9$ lies between the aluminium on which it grew and an electrolyte. The voltage across it produces a field of 0.8 V/nm normal to the film. Show that the electrodes squeeze the film through its thickness with a Maxwell stress of about 25 MPa.

For definiteness, take a film of thickness $d=100$ nm that carries a voltage $V=80$ V.

The following assumptions define the model.

- The film is much wider than it is thick, so the field is uniform and edge fields are neglected.
- The metal and the electrolyte are conductors with no field in their bulk.
- The oxide is a linear dielectric without space charge, and its permittivity does not change when it is strained.
- No load acts from outside. Stresses are counted from the ambient pressure.

The $z$ axis is normal to the film. A tensile stress is positive, and the symbol $p$ denotes the magnitude of the compression.

## Hints

**Hint 1.** Find the free charge per area $q$ on the electrodes from Gauss's law, and then the work needed to bring that charge from one electrode to the other.

**Hint 2.** Let the thickness change by a small amount $\mathrm{d}d$ while the charge stays fixed. No source does work in this case, so the change of field energy must come from mechanical work.

**Hint 3.** If you prefer to hold the voltage fixed, the source moves charge during the displacement. Its work belongs in the energy balance.

**Hint 4.** The electrodes attract each other. Ask what stress the oxide must develop to keep them apart.

## Solution

### Field, charge and energy

The field is uniform, so

$$E=\frac{V}{d}=\frac{80\ \text{V}}{100\ \text{nm}}=0.80\ \text{V/nm}=8.0\ \text{MV/cm}.$$

Write $\varepsilon=\varepsilon_0\varepsilon_r$. Apply Gauss's law to a flat box with one face inside the conductor, where the field vanishes, and the other inside the oxide. The free charge per area has magnitude

$$q=\varepsilon E .$$

Now build up this charge gradually at a fixed thickness. When the charge per area has reached $q'$, the field is $q'/\varepsilon$ and the voltage is $q'd/\varepsilon$. Moving a further $\mathrm{d}q'$ costs the work $(q'd/\varepsilon)\,\mathrm{d}q'$. The energy stored per area is therefore

$$U=\int_0^q\frac{q'd}{\varepsilon}\,\mathrm{d}q'=\frac{q^2d}{2\varepsilon}.$$

The factor $\tfrac12$ appears because the voltage rises from zero during charging: on average, the charge crosses half the final voltage.

### Virtual work at fixed charge

Disconnect the source, so that $q$ cannot change, and imagine an external agent pulling the electrodes apart by $\mathrm{d}d$. The area of the film is held fixed. If the agent must pull with a force per area $p$ against the electrical attraction, its work is $p\,\mathrm{d}d$, and this work goes into the field energy:

$$p=\left(\frac{\partial U}{\partial d}\right)_q=\frac{q^2}{2\varepsilon}.$$

Here the assumption of constant permittivity enters, since $\varepsilon$ was not differentiated. Inserting $q=\varepsilon E$ gives

$$p=\frac{(\varepsilon E)^2}{2\varepsilon}=\frac12\,\varepsilon_0\varepsilon_rE^2 .$$

The derivative is positive: the energy rises when the electrodes move apart and falls when they approach. They attract each other and press on the oxide between them.

To obtain the stress in the oxide, add its elastic energy per area $W(d)$. The film is in equilibrium when the total energy is stationary,

$$\frac{\mathrm{d}W}{\mathrm{d}d}+\left(\frac{\partial U}{\partial d}\right)_q=0 .$$

The first term is the elastic stress $\sigma_{zz}$, because stretching the film by $\mathrm{d}d$ against that stress costs $\sigma_{zz}\,\mathrm{d}d$ per area. Hence

$$\sigma_{zz}=-p=-\frac12\,\varepsilon_0\varepsilon_rE^2 ,$$

and the minus sign means compression.

### The number

With $\varepsilon_0=8.854\times10^{-12}$ F/m and $E=8.0\times10^{8}$ V/m,

$$p=\tfrac12\,(8.854\times10^{-12})(9)(8.0\times10^{8})^2\ \text{Pa}=2.55\times10^{7}\ \text{Pa}=25.5\ \text{MPa}.$$

This is the stress of about 25 MPa that was to be shown. The permittivity is given to one figure. Values between 8.5 and 9.5 round to 9 and give 24 to 27 MPa, so even the second figure of the result is uncertain for a real film. Further digits are kept below only to compare calculations.

The energy gives the same number in another form. The charge per area is 6.375 µC/cm², and the stored energy is $U=\tfrac12qV=2.55$ J/m². Dividing by the thickness of 100 nm gives 25.5 MPa again, because $p=U/d$: in this model the Maxwell pressure equals the energy density of the field.

### The same force at fixed voltage

In an anodizing cell the source usually stays connected. The force at a given field cannot depend on whether the source would respond to an imagined displacement, but the energy balance looks different.

At fixed $V$ the field energy and the charge are

$$U=\frac{\varepsilon V^2}{2d},\qquad q=\frac{\varepsilon V}{d}.$$

Their rates of change with thickness are

$$\left(\frac{\partial U}{\partial d}\right)_V=-\frac{\varepsilon V^2}{2d^2}=-\frac12\varepsilon E^2,\qquad V\left(\frac{\partial q}{\partial d}\right)_V=-\frac{\varepsilon V^2}{d^2}=-\varepsilon E^2 .$$

The agent's work and the source's work together supply the change of field energy, $p\,\mathrm{d}d+V\,\mathrm{d}q=\mathrm{d}U$. Therefore

$$p=\left(\frac{\partial U}{\partial d}\right)_V-V\left(\frac{\partial q}{\partial d}\right)_V=-\frac12\varepsilon E^2+\varepsilon E^2=+\frac12\varepsilon E^2 .$$

If the source were left out, the result would be $-25.5$ MPa, a repulsion of the right size and the wrong sign. When the film thins, the field energy does rise, but the source delivers twice that rise. The other half is available as mechanical work.

It is convenient to include the source in a single energy function per area,

$$G=U-qV=-\frac{\varepsilon V^2}{2d},$$

for which $p=(\partial G/\partial d)_V$. The variations below use this function.

### Where the factor one half comes from

One might expect the force per area on an electrode to be $qE$. That would hold if all its charge sat in the full field. The charge instead occupies a thin layer, through which the field grows from zero on the conductor side to $E$ on the oxide side. Suppose that the layer has the same permittivity as the oxide, and let $z$ run from the conductor into the oxide. Gauss's law gives the charge density $\rho=\varepsilon\,\mathrm{d}\mathcal E/\mathrm{d}z$ in terms of the local field $\mathcal E$, so

$$\int\rho\,\mathcal E\,\mathrm{d}z=\varepsilon\int_0^E\mathcal E\,\mathrm{d}\mathcal E=\frac12\varepsilon E^2=\frac12qE .$$

The shape of the layer drops out. The charge feels half the final field on average.

### Relation to the Maxwell stress tensor

For a dielectric with strain-independent permittivity, the Maxwell stress along the field is

$$T_{zz}=\varepsilon E^2-\frac12\varepsilon E^2=+\frac12\varepsilon E^2 .$$

This is positive, a tension, although the film is compressed. The two statements refer to different parts of the total stress. The field lines pull the electrodes together, and the elastic stress of the oxide resists them. With no outside load, the total stress across the film vanishes:

$$\sigma_{zz}+T_{zz}=0 .$$

The compression calculated here is the elastic stress $\sigma_{zz}=-T_{zz}$, which has the magnitude of the Maxwell stress and the opposite sign.

### How the stress scales

At a fixed field the thickness drops out: a 10 nm film and a 100 nm film at 0.8 V/nm carry the same stress. At a fixed voltage, $p=\varepsilon V^2/(2d^2)$, and halving the thickness multiplies the stress by four. The role of the permittivity also depends on what is held fixed. At a given field $p$ is proportional to $\varepsilon_r$, while at a given charge $p=q^2/(2\varepsilon_0\varepsilon_r)$ is inversely proportional to it. Reversing the voltage leaves the stress unchanged, because the field enters squared.

These rules hold only while the film insulates. A film of half the thickness at 80 V would have to bear 1.6 V/nm, twice the field typical of anodizing, and a real one would grow thicker or break down. With the voltage reversed, an anodic film in an electrolyte usually starts to conduct at a much lower voltage, so the full reversed field may not be reached.

### How much the film yields

Take a Young's modulus $Y=150$ GPa and a Poisson ratio $\nu=0.24$ as rough values for the amorphous oxide. The thick metal prevents the film from spreading sideways, so the in-plane strain is zero. With equal in-plane stresses $\sigma_{xx}=\sigma_{yy}$, Hooke's law gives

$$0=\sigma_{xx}-\nu(\sigma_{xx}+\sigma_{zz})\quad\Rightarrow\quad\sigma_{xx}=\frac{\nu}{1-\nu}\,\sigma_{zz}.$$

The strain through the thickness is then

$$e_{zz}=\frac{\sigma_{zz}-2\nu\sigma_{xx}}{Y}=\frac{\sigma_{zz}}{Y}\,\frac{1-\nu-2\nu^2}{1-\nu}=\frac{\sigma_{zz}}{M},\qquad M=\frac{Y(1-\nu)}{(1+\nu)(1-2\nu)},$$

where $1-\nu-2\nu^2=(1+\nu)(1-2\nu)$ was used. The uniaxial modulus is $M=177$ GPa, and $e_{zz}=-1.4\times10^{-4}$. The 100 nm film becomes thinner by about 0.014 nm. The field changes by the same small fraction, which justifies using the unstrained thickness in the calculation.

Could the squeeze run away, with a thinner film giving a higher field and hence a stronger squeeze? To estimate the limit, let the elastic resistance be $M\ln(d_0/d)$, where $d_0$ is the unloaded thickness. With $x=d/d_0$ and the nominal field $F=V/d_0$, equilibrium requires

$$M\ln\frac1x=\frac{\varepsilon F^2}{2x^2}\quad\Rightarrow\quad F^2=\frac{2M}{\varepsilon}\,x^2\ln\frac1x .$$

The right-hand side is largest where $2x\ln(1/x)-x=0$, that is, at $\ln(1/x)=\tfrac12$. Above the corresponding field there is no equilibrium:

$$F_{\max}=e^{-1/2}\sqrt{\frac{M}{\varepsilon}}=28.6\ \text{V/nm}.$$

This is about 36 times the working field. At the limit the film would have thinned to $e^{-1/2}$ of its original thickness, far beyond the range in which such an elastic law can be trusted, so the value indicates an order of magnitude. Within this model, electromechanical collapse does not threaten the film at 0.8 V/nm. Electronic breakdown is a different process, which the model does not describe.

### The model beside a real film

Barrier films on aluminium grow to roughly 1.2 to 1.3 nm per volt, so a field near 0.8 V/nm is typical of anodizing. The stress calculated here belongs to the film while the voltage is applied. Several departures from the model shift it by modest amounts, each taken with the other inputs held fixed:

- For $\varepsilon_r=8$ or 10, the stress is 22.7 or 28.3 MPa.
- If 1 V of the 80 V is lost at the interfaces, the stress falls to 24.9 MPa.
- A uniform trapped charge of $N=10^{17}$ elementary charges per cm³, chosen to set a scale, changes the field across the film by $eNd/\varepsilon$, or 2.5 % of its mean. The local compression $\tfrac12\varepsilon E^2$ then differs by 1.3 MPa between the two faces.

The assumption with the largest estimated effect is that of strain-independent permittivity, treated in the first variation. A growing oxide also carries stress from the transport and incorporation of ions, which lies outside this model. A measured film stress therefore cannot be identified with the Maxwell part alone.

## Variation 1: a permittivity that depends on density

**Question.** Suppose that $\varepsilon_r$ changes with the number density $n$ of the oxide. The film is still clamped sideways. What is the compression, and how large might the correction be?

**Solution.** With the voltage fixed, differentiate both factors in $G=-\varepsilon_0\varepsilon_r(d)V^2/(2d)$:

$$p_{\text{tot}}=\left(\frac{\partial G}{\partial d}\right)_V=\frac{\varepsilon_0V^2}{2}\left(\frac{\varepsilon_r}{d^2}-\frac1d\frac{\mathrm{d}\varepsilon_r}{\mathrm{d}d}\right).$$

At fixed area $n\propto1/d$, so $\mathrm{d}\ln n=-\mathrm{d}d/d$ and

$$p_{\text{tot}}=\frac12\varepsilon_0E^2\left(\varepsilon_r+\frac{\mathrm{d}\varepsilon_r}{\mathrm{d}\ln n}\right).$$

The second term is the electrostrictive part. For a rough scale, use the Clausius–Mossotti relation with fixed polarizability, $(\varepsilon_r-1)/(\varepsilon_r+2)=Kn$, where $K$ is constant. Differentiating with respect to $\ln n$ gives

$$\frac{3}{(\varepsilon_r+2)^2}\frac{\mathrm{d}\varepsilon_r}{\mathrm{d}\ln n}=Kn=\frac{\varepsilon_r-1}{\varepsilon_r+2},$$

and hence

$$\frac{\mathrm{d}\varepsilon_r}{\mathrm{d}\ln n}=\frac{(\varepsilon_r-1)(\varepsilon_r+2)}{3}=\frac{8\times11}{3}=29.3 .$$

The total becomes about 109 MPa, of which 83 MPa is electrostrictive. The correction in this estimate exceeds the Maxwell part itself.

The estimate should not be read as a prediction for alumina. It assumes an isotropic local field, although the film is squeezed along one direction, and it keeps the polarizability fixed. In an ionic oxide, compression can stiffen the restoring forces on the ions and lower their polarizability, which reduces the slope and may reverse its sign. If the slope were $-\varepsilon_r$, the two parts would cancel; if it were more negative still, the field would make the film thicker. The figure of 25 MPa is thus the Maxwell part of the stress, and it equals the whole field-induced compression when the permittivity does not respond to strain.

## Variation 2: the stress that bends the substrate

**Question.** Return to constant permittivity. What total in-plane stress does the field produce in the film, if the thick metal keeps its lateral size fixed?

**Solution.** There are two contributions. The first is electrical. For a film of length $L$ and width $w$, the energy including the source is $-\varepsilon V^2Lw/(2d)$. At fixed voltage and thickness, its derivative with respect to $L$, divided by the edge area $wd$, is

$$T_{xx}=-\frac{\varepsilon V^2}{2d^2}=-\frac12\varepsilon E^2=-p .$$

The energy falls when the film widens, so the field pushes the film outwards and the metal must hold it back.

The second contribution is elastic. A film squeezed through its thickness tries to spread, and the clamping produces $\sigma_{xx}=\nu\sigma_{zz}/(1-\nu)=-\nu p/(1-\nu)$, as found above. The sum is

$$T_{xx}+\sigma_{xx}=-p\left(1+\frac{\nu}{1-\nu}\right)=-\frac{p}{1-\nu}=-33.6\ \text{MPa}.$$

The in-plane compression is larger than the 25.5 MPa across the film. It is also the part that can bend the metal: the film pushes outwards against its support, and a support free to bend becomes convex on the oxide side. Across the film, by contrast, the elastic and Maxwell stresses cancel in the total.
